# Gaussian smearing and false plateaus in the free-electron double-delta Fermi-surface sum: verification in Python

```python
# Double-delta Fermi-surface sum for free electrons, eps_k = k^2/2 (atomic units).
# xi(q) = N^-3 sum_k delta(eps_k-EF) delta(eps_{k+q}-EF) = Omega/(4 pi^2 q) for q<2kF, else 0.
# P = xi/[Omega/(4 pi^2 q)];  D = kF^2 - q^2/4;  h = 2 pi/(N a) is the mesh step.
# Gaussian g(x)=exp(-x^2/s^2)/(s sqrt(pi)): P = < erfc((z^2-D)/(sqrt2 s))/2 >, z~Normal(0,s^2/q^2).
# For |D| << s << q^2, P ~ 1/2 + (D/s - s/q^2)/sqrt(2 pi): a false plateau near 1/2.
# For rings several mesh steps wide, linear tetrahedra lower the integral of P over D by about h^2/2,
# averaged over directions of q; optimised tetrahedra remove this mean shift.
# The onset of P itself, where the ring is narrower than a step, does not follow the mean shift.
import itertools, math
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import minimize_scalar
from scipy.spatial import ConvexHull

HA = sc.physical_constants['Hartree energy in eV'][0]
BOHR = sc.physical_constants['Bohr radius'][0] * 1e10
rng = np.random.default_rng(7)
alat = 3.0 / BOHR
Om = alat**3
kF = (3 * np.pi**2 / Om)**(1 / 3)
EF = kF**2 / 2
NF = Om * kF / (2 * np.pi**2)
gep, omega = 0.15 / HA, 0.020 / HA
step = lambda N: 2 * np.pi / (N * alat)
h16 = step(16)
norm = np.linalg.norm
Dof = lambda q: kF**2 - q @ q / 4

def axes(q, h, half):
    return [np.arange(math.floor((-c / 2 - half) / h), math.ceil((-c / 2 + half) / h) + 1) for c in q]

def osum(v):
    return v[0][:, None, None] + v[1][None, :, None] + v[2][None, None, :]

def P_gauss_mesh(q, N, s):
    h = step(N)
    k = [h * i for i in axes(q, h, math.sqrt(max(Dof(q), 0) + 9 * s) + h)]
    ea = osum([x**2 / 2 for x in k]) - EF
    eb = osum([(x + c)**2 / 2 for x, c in zip(k, q)]) - EF
    return h**3 * np.exp(-(ea**2 + eb**2) / s**2).sum() / (np.pi * s**2) * norm(q) / (2 * np.pi)

def P_gauss_cont(qn, s):
    D = kF**2 - qn**2 / 4
    if D + 9 * s <= 0:
        return 0.0
    wmax = min(9.0, qn * math.sqrt(D + 9 * s) / s)
    w0 = qn * math.sqrt(max(D, 0)) / s
    f = lambda w: math.exp(-w * w / 2) * math.erfc((s * s * w * w / qn**2 - D) / (math.sqrt(2) * s))
    val = quad(f, 0, wmax, points=[w0] if 0 < w0 < wmax else None, limit=200)[0]
    return val / math.sqrt(2 * np.pi)

# 20 points in barycentric coordinates and the 4x20 cubic-fit + least-squares matrix
e = np.eye(4)
bary = [e[i] for i in range(4)]
bary += [2 * e[i] - e[(i + d) % 4] for d in (1, 2, 3) for i in range(4)]
bary += [e[(i - 1) % 4] - e[i] + e[(i + 1) % 4] for i in range(4)]
bary = np.array(bary)
monos = [m for m in itertools.product(range(4), repeat=3) if sum(m) <= 3]
mom = lambda m: 6 * math.prod(math.factorial(i) for i in m) / math.factorial(sum(m) + 3)
Vand = np.array([[np.prod(p[1:]**np.array(m)) for m in monos] for p in bary])
B = np.zeros((4, 20))
for j, m in enumerate(monos):
    for i in range(3):
        B[i + 1, j] = mom([m[l] + (1 if l == i else 0) for l in range(3)])
    B[0, j] = mom(m) - B[1:, j].sum()
Popt = np.linalg.solve((np.eye(4) + 1) / 20, B) @ np.linalg.inv(Vand)
Plin = np.eye(4, 20)

def line_weight(a, b):
    """integral of delta(a)delta(b) over the unit simplex; a, b are corner values (n,4)"""
    ga, gb = a[:, 1:] - a[:, :1], b[:, 1:] - b[:, :1]
    t = np.cross(ga, gb)
    t2 = (t * t).sum(1)
    ok = t2 > 1e-20 * (ga * ga).sum(1) * (gb * gb).sum(1)
    x0 = -(a[:, :1] * np.cross(gb, t) + b[:, :1] * np.cross(t, ga)) / np.where(ok, t2, 1.0)[:, None]
    c = np.column_stack([1 - x0.sum(1), x0])
    m = np.column_stack([-t.sum(1), t])
    with np.errstate(all='ignore'):
        s = -c / m
        d = np.where(m < 0, s, np.inf).min(1) - np.where(m > 0, s, -np.inf).max(1)
    ok &= ~((m == 0) & (c < 0)).any(1)
    return np.where(ok, np.maximum(d, 0), 0.0)

I3 = np.eye(3)
tets = np.array([[0 * I3[0], I3[i], I3[i] + I3[j], np.ones(3)] for i, j, _ in itertools.permutations(range(3))])
offs = np.einsum('pv,tvx->tpx', bary, tets)

def corners(q, N, r0, r1):
    """corner energies (linear, optimised) of tetrahedra near rings of radius r0..r1"""
    h = step(N)
    ax = axes(q, h, r1 + 3 * h)
    p = [h * (i + 0.5) + c / 2 for i, c in zip(ax, q)]
    rad = np.sqrt(osum([x**2 for x in p]))
    dd = np.abs(osum([x * c for x, c in zip(p, q)]))
    sel = np.nonzero((dd <= 0.87 * norm(q) * h) & (rad >= r0 - 2 * h) & (rad <= r1 + 2 * h))
    org = np.column_stack([ax[i][sel[i]] for i in range(3)])
    k = (h * (org[:, None, None, :] + offs[None])).reshape(-1, 20, 3)
    ea, eb = (k**2).sum(2) / 2, ((k + q)**2).sum(2) / 2
    out = []
    for M in (Plin, Popt):
        a, b = ea @ M.T, eb @ M.T
        tol = 1e-6 * h * norm(q)
        keep = ((b - a).min(1) <= tol) & ((b - a).max(1) >= -tol)
        out.append((a[keep], b[keep]))
    return out

def P_tetra(q, N):
    h, r = step(N), math.sqrt(max(Dof(q), 0))
    eta = 1e-7 * h * norm(q)
    return np.array([sum(line_weight(a - EF, b - EF + sg * eta).sum() for sg in (1, -1)) / 2
                     * h**3 * norm(q) / (2 * np.pi) for a, b in corners(q, N, r, r)])

# single tetrahedron: mixed second difference of the clipped polytope volume
def volume(a, b):
    A = np.vstack([-I3, np.ones(3), a[1:] - a[0], b[1:] - b[0]])
    y = np.array([0, 0, 0, 1, -a[0], -b[0]])
    pts = []
    for tr in itertools.combinations(range(6), 3):
        tr = list(tr)
        if abs(np.linalg.det(A[tr])) > 1e-12:
            x = np.linalg.solve(A[tr], y[tr])
            if (A @ x <= y + 1e-12).all():
                pts.append(x)
    return ConvexHull(np.array(pts)).volume
for _ in range(5):
    a, b, x = rng.normal(size=4), rng.normal(size=4), rng.dirichlet([3] * 4)
    a, b, d = a - a @ x, b - b @ x, 1e-4
    fd = sum(s1 * s2 * volume(a - s1 * d, b - s2 * d) for s1 in (1, -1) for s2 in (1, -1)) / (4 * d * d)
    assert abs(line_weight(a[None], b[None])[0] / fd - 1) < 1e-5

# optimised matrix against a quadrature least-squares fit of a random cubic
gx, gw = np.polynomial.legendre.leggauss(6)
gx, gw = (gx + 1) / 2, gw / 2
U, V, W = [z.ravel() for z in np.meshgrid(gx, gx, gx, indexing='ij')]
wt = np.einsum('i,j,k->ijk', gw, gw, gw).ravel() * (1 - U)**2 * (1 - V)
lam = np.column_stack([(1 - U) * (1 - V) * (1 - W), U, (1 - U) * V, (1 - U) * (1 - V) * W])
vert, c1, c2, c3 = rng.normal(size=(4, 3)), rng.normal(size=3), rng.normal(size=(3, 3)), rng.normal(size=(3, 3, 3))
cubic = lambda k: 0.3 + k @ c1 + np.einsum('ni,ij,nj->n', k, c2, k) + np.einsum('ni,nj,nl,ijl->n', k, k, k, c3)
fit = np.linalg.lstsq(lam * np.sqrt(wt)[:, None], cubic(lam @ vert) * np.sqrt(wt), rcond=None)[0]
assert np.allclose(fit, Popt @ cubic(bary @ vert), atol=1e-9)
l2 = ((vert[:, None] - vert[None])**2).sum(2)
closed = 0.5 * (2 / 15 * l2.sum(1) - (l2.sum() / 2 - l2.sum(1)) / 30)
assert np.allclose((Plin - Popt) @ (((bary @ vert)**2).sum(1) / 2), closed, atol=1e-9)
drop = (Plin - Popt) @ ((offs[0]**2).sum(1) / 2)

print(f"a = {alat*BOHR:.2f} A, Omega = {Om*BOHR**3:.2f} A^3, kF = {kF/BOHR:.5f} 1/A")
print(f"EF = {EF*HA:.4f} eV = {EF:.5f} Ha, NF = {NF/HA:.5f} 1/eV per spin")
print(f"h16 = {h16/BOHR:.5f} 1/A, h16^2 = {h16**2*HA:.5f} eV, kF/h16 = {kF/h16:.5f}")
print(f"kF*h: N=16 {kF*h16*HA:.4f} eV, N=64 {kF*step(64)*HA:.4f} eV")
row = np.round(1260 * Popt[0], 4) + 0.0
print("1260*P row 1, points 1-8:", *[f"{v:g}" for v in row[:8]])
print("1260*P row 1, points 9-20:", *[f"{v:g}" for v in row[8:]])
print("optimised corner lowering / h^2:", *[f"{v:.4f}" for v in drop])

# interior q: the exact 1/q law, mesh noise, tetrahedron convergence
qs = h16 * np.array([[4, 0, 0], [6, 0, 0], [4, -4, 0], [5, 3, 2], [3, 3, 3], [7, 1, 4],
                     [8, 5, 1], [2, 6, 5], [9, 4, 3], [10, 3, 1], [1, 4, 2], [6, 6, 5]], float)
rms = lambda v: np.sqrt(np.mean(np.square(v), axis=0))
for s in (0.3, 0.5):
    err = max(abs(P_gauss_mesh(q, 64, s / HA) - 1) for q in qs)
    assert err < 2e-3
    print(f"interior, Gauss N=64 s={s} eV: max|P-1| = {err:.1e}")
noise = {}
for f in (0.15, 1.0):
    s = f * kF * h16
    noise[f] = rms([P_gauss_mesh(q, 16, s) - P_gauss_cont(norm(q), s) for q in qs])
    print(f"interior, Gauss N=16 s={s*HA:.3f} eV ({f} kF h): rms mesh error = {noise[f]:.1e}")
assert noise[0.15] > 0.05 and noise[1.0] < 0.01
terr = {}
for N in (16, 32, 64):
    terr[N] = rms([P_tetra(q, N) - 1 for q in qs])
    print(f"interior, tetra N={N}: rms|P-1| lin {terr[N][0]:.4f}, opt {terr[N][1]:.4f}")
assert (terr[64] < 0.01).all() and (terr[16] > 2.5 * terr[64]).all()

# mean shift of the integral of P over D, up to a ring radius of 3h, at fixed q with EF varied
dD = 0.02
grid = np.arange(-1 + dD / 2, 9, dD)
shift = []
for _ in range(6):
    q = rng.normal(size=3)
    q *= 12 * h16 / norm(q)
    Es = (grid * h16**2 + q @ q / 4) / 2
    shift.append([sum(line_weight(a - E, b - E).sum() for E in Es) * h16**3 * norm(q) / (2 * np.pi) * dD - 9
                  for a, b in corners(q, 16, 0, 3 * h16)])
shift = np.mean(shift, axis=0)
print(f"mean shift of int P dD / h^2: lin {shift[0]:.3f}, opt {shift[1]:.3f}")
assert abs(shift[0] + 0.5) < 0.08 and abs(shift[1]) < 0.08

# smallest q
q1 = h16 * np.array([1., 0, 0])
print(f"q = h16: q sqrt(D) = {h16*math.sqrt(Dof(q1))*HA:.4f} eV")
for s in (0.3, 0.5, 0.7):
    pm, pa = P_gauss_mesh(q1, 64, s / HA), math.erf(h16 * math.sqrt(Dof(q1) / 2) * HA / s)
    assert abs(pm - pa) < 3e-3 and abs(pm - P_gauss_cont(h16, s / HA)) < 2e-3
    print(f"q = h16, s={s} eV: P mesh64 {pm:.4f}, erf law {pa:.4f}")

# false plateau near 2kF
qm, qp = h16 * np.array([14., 6, 4]), h16 * np.array([14., 7, 2])
print(f"2kF = {2*kF/BOHR:.5f} 1/A")
for name, q in (("q-", qm), ("q+", qp)):
    print(f"{name}: |q| = {norm(q)/BOHR:.5f} 1/A, D = {Dof(q)*HA*1e3:.3f} meV, q^2 = {q@q*HA:.2f} eV")
print(f"ring radius at q-: {math.sqrt(Dof(qm))/BOHR:.5f} 1/A = {math.sqrt(Dof(qm))/h16:.4f} h16")
print("s(eV)  q-: mesh64 cont asym | q+: mesh64 cont asym")
tab = []
for s in np.arange(1, 8) / 10:
    r = []
    for q in (qm, qp):
        x = s / HA
        r += [P_gauss_mesh(q, 64, x), P_gauss_cont(norm(q), x),
              0.5 + (Dof(q) / x - x / (q @ q)) / math.sqrt(2 * np.pi)]
    tab.append(r)
    print(f"{s:.1f}   {r[0]:.4f} {r[1]:.4f} {r[2]:.4f} | {r[3]:.4f} {r[4]:.4f} {r[5]:.4f}")
tab = np.array(tab)
assert np.abs(tab[1:, [0, 3]] - tab[1:, [1, 4]]).max() < 1e-3
assert np.abs(tab[2:, [0, 3]] - tab[2:, [2, 5]]).max() < 1e-3
win = tab[2:, [0, 3]]
spread = np.ptp(win, axis=0) / win.mean(0)
print(f"window 0.3-0.7 eV: mean P q- {win.mean(0)[0]:.4f}, q+ {win.mean(0)[1]:.4f}")
print(f"window 0.3-0.7 eV: spread q- {100*spread[0]:.2f} %, q+ {100*spread[1]:.2f} %")
assert (spread < 0.04).all() and (np.abs(win - 0.5) < 0.05).all()
opt = minimize_scalar(lambda s: -P_gauss_mesh(qp, 64, s / HA), bounds=(0.4, 1.6),
                      method='bounded', options={'xatol': 2e-3})
sstar = norm(qp) * math.sqrt(-Dof(qp)) * HA
print(f"q+ maximum: s = {opt.x:.3f} eV (formula {sstar:.3f} eV), P = {-opt.fun:.4f}")
assert abs(opt.x / sstar - 1) < 0.02
fine = [P_gauss_mesh(q, 1024, 0.003 / HA) for q in (qm, qp)]
print(f"Gauss N=1024 s=3 meV: P q- {fine[0]:.4f}, q+ {fine[1]:.1e}")
assert abs(fine[0] - P_gauss_cont(norm(qm), 0.003 / HA)) < 1e-3 and fine[0] > 0.99 and fine[1] < 1e-6
for N in (16, 64, 256, 1024):
    pt = P_tetra(qm, N)
    print(f"tetra q- N={N}: P lin {pt[0]:.4f}, opt {pt[1]:.4f}")
assert np.abs(pt - 1).max() < 0.03
for N in (16, 32, 64):
    pz = P_tetra(qp, N)
    print(f"tetra q+ N={N}: P lin {pz[0]:.4f}, opt {pz[1]:.4f}, |D|/2h^2 = {-Dof(qp)/2/step(N)**2:.4f}")
    assert pz[0] < 1e-12 and (N == 16 or pz[1] < 1e-12)

# coupling constants and the sum rule; each lambda_q is a single extended-zone term, not summed over q+G
xi0 = lambda q: Om / (4 * np.pi**2 * norm(q))
pref = 2 * gep**2 / (NF * omega)
print(f"g = {gep*HA:.2f} eV, omega = {omega*HA*1e3:.0f} meV")
print(f"xi exact at q- = {xi0(qm)/HA**2:.6f} 1/eV^2 = {xi0(qm):.4f} 1/Ha^2")
print(f"lambda_q at q-: exact {pref*xi0(qm):.4f}, s=0.5 eV {pref*xi0(qm)*tab[4,0]:.4f}")
print(f"lambda_q at q+: opt tetra N=64 {pref*xi0(qp)*pz[1]:.4f}, s=0.5 eV {pref*xi0(qp)*tab[4,3]:.4f}")
print(f"total lambda exact = {pref*NF**2:.5f}")
for s in (0.3, 0.5, 0.7):
    x = s / HA
    tot = Om**2 / (8 * np.pi**4) * quad(lambda u: u * P_gauss_cont(u, x), 1e-9, 2 * math.sqrt(kF**2 + 9 * x),
                                        points=[x / kF, 4 * x / kF, 2 * kF], limit=200)[0]
    Ns = NF * quad(lambda E: math.sqrt(E / EF) * math.exp(-((E - EF) / x)**2) / (x * math.sqrt(np.pi)),
                   max(0, EF - 7 * x), EF + 7 * x, points=[EF])[0]
    assert abs(tot / Ns**2 - 1) < 1e-5
    assert abs(tot / NF**2 - 1 + x**2 / (8 * EF**2)) < 3e-4
    print(f"total lambda s={s} eV: {pref*tot:.5f}, ratio to exact {tot/NF**2:.5f}")
print("PASS")
```

Output:

```
a = 3.00 A, Omega = 27.00 A^3, kF = 1.03122 1/A
EF = 4.0516 eV = 0.14889 Ha, NF = 0.18511 1/eV per spin
h16 = 0.13090 1/A, h16^2 = 0.13057 eV, kF/h16 = 7.87796
kF*h: N=16 1.0286 eV, N=64 0.2571 eV
1260*P row 1, points 1-8: 1440 0 30 0 -38 7 17 -28
1260*P row 1, points 9-20: -56 9 -46 9 -38 -28 17 7 -18 -18 12 -18
optimised corner lowering / h^2: 0.3333 0.1667 0.1667 0.3333
interior, Gauss N=64 s=0.3 eV: max|P-1| = 9.9e-05
interior, Gauss N=64 s=0.5 eV: max|P-1| = 2.9e-10
interior, Gauss N=16 s=0.154 eV (0.15 kF h): rms mesh error = 7.9e-01
interior, Gauss N=16 s=1.029 eV (1.0 kF h): rms mesh error = 5.5e-04
interior, tetra N=16: rms|P-1| lin 0.0081, opt 0.0062
interior, tetra N=32: rms|P-1| lin 0.0018, opt 0.0018
interior, tetra N=64: rms|P-1| lin 0.0010, opt 0.0008
mean shift of int P dD / h^2: lin -0.505, opt -0.001
q = h16: q sqrt(D) = 1.0265 eV
q = h16, s=0.3 eV: P mesh64 0.9994, erf law 0.9994
q = h16, s=0.5 eV: P mesh64 0.9594, erf law 0.9599
q = h16, s=0.7 eV: P mesh64 0.8563, erf law 0.8575
2kF = 2.06245 1/A
q-: |q| = 2.06141 1/A, D = 8.129 meV, q^2 = 32.38 eV
q+: |q| = 2.06556 1/A, D = -24.513 meV, q^2 = 32.51 eV
ring radius at q-: 0.03266 1/A = 0.2495 h16
s(eV)  q-: mesh64 cont asym | q+: mesh64 cont asym
0.1   0.5310 0.5312 0.5312 | 0.4017 0.4020 0.4010
0.2   0.5137 0.5137 0.5138 | 0.4488 0.4488 0.4486
0.3   0.5071 0.5071 0.5071 | 0.4638 0.4638 0.4637
0.4   0.5032 0.5032 0.5032 | 0.4707 0.4707 0.4706
0.5   0.5003 0.5003 0.5003 | 0.4743 0.4743 0.4743
0.6   0.4980 0.4980 0.4980 | 0.4764 0.4764 0.4763
0.7   0.4960 0.4960 0.4960 | 0.4775 0.4775 0.4774
window 0.3-0.7 eV: mean P q- 0.5009, q+ 0.4725
window 0.3-0.7 eV: spread q- 2.22 %, q+ 2.90 %
q+ maximum: s = 0.895 eV (formula 0.893 eV), P = 0.4781
Gauss N=1024 s=3 meV: P q- 0.9967, q+ 1.5e-16
tetra q- N=16: P lin 0.0569, opt 0.5679
tetra q- N=64: P lin 0.9099, opt 0.9786
tetra q- N=256: P lin 1.0138, opt 1.0158
tetra q- N=1024: P lin 0.9986, opt 0.9981
tetra q+ N=16: P lin 0.0000, opt 0.3653, |D|/2h^2 = 0.0939
tetra q+ N=32: P lin 0.0000, opt 0.0000, |D|/2h^2 = 0.3755
tetra q+ N=64: P lin 0.0000, opt 0.0000, |D|/2h^2 = 1.5019
g = 0.15 eV, omega = 20 meV
xi exact at q- = 0.005714 1/eV^2 = 4.2309 1/Ha^2
lambda_q at q-: exact 0.0695, s=0.5 eV 0.0347
lambda_q at q+: opt tetra N=64 0.0000, s=0.5 eV 0.0329
total lambda exact = 0.41650
total lambda s=0.3 eV: 0.41621, ratio to exact 0.99931
total lambda s=0.5 eV: 0.41570, ratio to exact 0.99808
total lambda s=0.7 eV: 0.41493, ratio to exact 0.99622
PASS
```
